Dear colleague,

The spin-1 ferroquadrupolar nematic has no magnetic moment on any site, yet it carries two degenerate branches of spin waves. Below I derive their dispersion, find the couplings for which the state is stable, and apply the result to the square-lattice model that we adopt for FeSe.

## 1. Premises and conventions

Each site $i$ of a Bravais lattice with $N$ sites and periodic boundaries carries a spin $S=1$. Spin operators are dimensionless and $\hbar=1$, so that $\omega$ is an energy. The Hamiltonian is

$$H=\sum_n\sum_{\langle ij\rangle_n}\left[J_n\,\mathbf S_i\cdot\mathbf S_j+K_n(\mathbf S_i\cdot\mathbf S_j)^2\right],$$

where $\langle ij\rangle_n$ runs once over each bond of neighbour shell $n$. Positive $J_n$ favours antiparallel spins. I take $K_1<0$ and all further $K_n\le 0$, hence $K_n=-|K_n|$. A site has $z_n$ neighbours in shell $n$, at the vectors $\boldsymbol\delta$, and with each $\boldsymbol\delta$ the shell also contains $-\boldsymbol\delta$. The structure factor of a shell,

$$\gamma_n(\mathbf k)=\frac1{z_n}\sum_{\boldsymbol\delta\in n}e^{i\mathbf k\cdot\boldsymbol\delta},$$

is therefore real, with $-1\le\gamma_n\le1$ and $\gamma_n(0)=1$. I also assume that the first shell connects the whole lattice, so that $\gamma_1=1$ at $\mathbf k=0$ alone, up to reciprocal lattice vectors.

For the local states I use the basis $|x\rangle,|y\rangle,|z\rangle$, in which

$$S^a=-i\sum_{bc}\varepsilon_{abc}\,|b\rangle\langle c| .$$

These matrices obey $[S^x,S^y]=iS^z$ and its cyclic partners. In the state $|z\rangle$ all three components of $\langle\mathbf S\rangle$ vanish, while $\langle (S^x)^2\rangle=\langle (S^y)^2\rangle=1$ and $\langle (S^z)^2\rangle=0$. The state thus singles out an axis, the director, but no sense along it. The ferroquadrupolar state has the same director on every site:

$$|\mathrm{FQ}\rangle=\prod_i|z\rangle_i .$$

"Nematic" refers here to this spin order.

## 2. The bond Hamiltonian in terms of flavours

I call $x,y,z$ the three flavours. Two operators on a bond are needed:

$$P_{ij}=\sum_{ab}|a\rangle_i\langle b|\otimes|b\rangle_j\langle a|,\qquad
Q_{ij}=\sum_{ab}|a\rangle_i\langle b|\otimes|a\rangle_j\langle b| .$$

$P_{ij}$ swaps the states of the two sites. $Q_{ij}$ destroys a pair of equal flavours and creates another such pair. Inserting the spin operators and using $\sum_a\varepsilon_{abc}\varepsilon_{ade}=\delta_{bd}\delta_{ce}-\delta_{be}\delta_{cd}$ gives

$$\mathbf S_i\cdot\mathbf S_j=-\sum_{bcde}(\delta_{bd}\delta_{ce}-\delta_{be}\delta_{cd})\,|b\rangle_i\langle c|\otimes|d\rangle_j\langle e|=P_{ij}-Q_{ij}.$$

For the square, note three products. Swapping twice does nothing, so $P^2=1$. With $|s\rangle=\sum_a|aa\rangle$ we have $Q=|s\rangle\langle s|$ and $\langle s|s\rangle=3$, so $Q^2=3Q$. Finally $P|s\rangle=|s\rangle$, so $PQ=QP=Q$. Hence

$$(\mathbf S_i\cdot\mathbf S_j)^2=1-2Q_{ij}+3Q_{ij}=1+Q_{ij}.$$

A bond of shell $n$ therefore contributes

$$h_{ij}=J_nP_{ij}+(K_n-J_n)Q_{ij}+K_n .$$

In $|\mathrm{FQ}\rangle$ both $P$ and $Q$ have expectation value 1, and the energy per bond is $2K_n$. The bilinear coupling drops out of this energy. It returns in the excitations.

## 3. Flavour-wave expansion

Write the flavours with bosons, $|a\rangle_i\langle b|\to b^\dagger_{ia}b_{ib}$, under the constraint $\sum_a b^\dagger_{ia}b_{ia}=M$. The spin-1 problem is $M=1$. Keeping $M$ general supplies an ordering parameter: I collect the powers of $M$ in $J_nP_{ij}+(K_n-J_n)Q_{ij}$, retain the leading fluctuation term, and then set $M=1$. This truncation is the approximation behind everything that follows.

The ordered flavour is eliminated through the constraint,

$$b_{iz}\to\sqrt{M-n_i},\qquad n_i=\sum_{\mu=x,y}b^\dagger_{i\mu}b_{i\mu}.$$

Now go through the terms of $P$ and $Q$.

* **Both indices $z$.** Each of $P$ and $Q$ gives $(M-n_i)(M-n_j)=M^2-M(n_i+n_j)+O(M^0)$.
* **One index $z$, the other $\mu$.** $P$ gives $M(b^\dagger_{i\mu}b_{j\mu}+\mathrm{h.c.})+O(M^0)$, since the swap moves a flavour from one site to the other. $Q$ gives $M(b^\dagger_{i\mu}b^\dagger_{j\mu}+\mathrm{h.c.})+O(M^0)$, since it turns a $zz$ pair into a $\mu\mu$ pair.
* **No index $z$.** These terms contain four transverse bosons and are $O(M^0)$.

No term is linear in the transverse bosons, so $|\mathrm{FQ}\rangle$ is a stationary point of the expansion. The number terms carry the coefficient $-[J_n+(K_n-J_n)]=-K_n=|K_n|$. At $M=1$ the quadratic part of a bond is thus

$$h^{(2)}_{ij}=|K_n|(n_i+n_j)+\sum_{\mu=x,y}\left[J_n\,b^\dagger_{i\mu}b_{j\mu}-(|K_n|+J_n)\,b^\dagger_{i\mu}b^\dagger_{j\mu}+\mathrm{h.c.}\right].$$

The Hermitian conjugate applies to the square bracket. The three amplitudes have a direct meaning: $|K_n|$ is the cost per bond of turning one site to a transverse flavour, $J_n$ moves that flavour to the neighbour, and $-(|K_n|+J_n)$ creates two of them.

## 4. Fourier transform

Insert $b_{i\mu}=N^{-1/2}\sum_{\mathbf k}e^{i\mathbf k\cdot\mathbf r_i}b_{\mathbf k\mu}$ and replace the sum over bonds by half the sum over sites and neighbour vectors. For each shell and flavour this gives

$$\sum_{\langle ij\rangle_n}(b_i^\dagger b_i+b_j^\dagger b_j)=z_n\sum_{\mathbf k}b^\dagger_{\mathbf k}b_{\mathbf k},$$

$$\sum_{\langle ij\rangle_n}(b_i^\dagger b_j+\mathrm{h.c.})=z_n\sum_{\mathbf k}\gamma_n b^\dagger_{\mathbf k}b_{\mathbf k},$$

$$\sum_{\langle ij\rangle_n}(b_i^\dagger b_j^\dagger+\mathrm{h.c.})=\frac{z_n}2\sum_{\mathbf k}\gamma_n(b^\dagger_{\mathbf k}b^\dagger_{-\mathbf k}+\mathrm{h.c.}).$$

The quadratic Hamiltonian becomes

$$H^{(2)}=\sum_{\mu=x,y}\sum_{\mathbf k}\left[A_{\mathbf k}b^\dagger_{\mathbf k\mu}b_{\mathbf k\mu}+\frac{B_{\mathbf k}}2\left(b^\dagger_{\mathbf k\mu}b^\dagger_{-\mathbf k\mu}+\mathrm{h.c.}\right)\right],$$

$$A_{\mathbf k}=\sum_nz_n(|K_n|+J_n\gamma_n),\qquad B_{\mathbf k}=-\sum_nz_n(|K_n|+J_n)\gamma_n .$$

The two flavours do not mix and have the same coefficients. This is why the two modes are degenerate.

## 5. Diagonalisation

The commutators with $H^{(2)}$ close on a pair of operators:

$$[b_{\mathbf k},H^{(2)}]=A_{\mathbf k}b_{\mathbf k}+B_{\mathbf k}b^\dagger_{-\mathbf k},\qquad
[b^\dagger_{-\mathbf k},H^{(2)}]=-B_{\mathbf k}b_{\mathbf k}-A_{\mathbf k}b^\dagger_{-\mathbf k}.$$

A time dependence $e^{-i\omega t}$ requires

$$\det\begin{pmatrix}A_{\mathbf k}-\omega&B_{\mathbf k}\\-B_{\mathbf k}&-A_{\mathbf k}-\omega\end{pmatrix}=\omega^2-A_{\mathbf k}^2+B_{\mathbf k}^2=0 .$$

It helps to name the two factors of $A^2-B^2$:

$$E^+_{\mathbf k}=A_{\mathbf k}+B_{\mathbf k}=\sum_nz_n|K_n|(1-\gamma_n),$$

$$E^-_{\mathbf k}=A_{\mathbf k}-B_{\mathbf k}=\sum_nz_n\left[|K_n|+(|K_n|+2J_n)\gamma_n\right],$$

$$\omega_{\mathbf k}=\sqrt{E^+_{\mathbf k}E^-_{\mathbf k}} .$$

For a single shell, with $J$, $K$, $z$ and $\gamma_{\mathbf k}$ written without index, this is the result announced at the start:

$$\boxed{\;\omega_{\mathbf k}=z\sqrt{|K|(1-\gamma_{\mathbf k})\left[|K|(1+\gamma_{\mathbf k})+2J\gamma_{\mathbf k}\right]}\;}\qquad\text{(two modes)}.$$

At $\mathbf k=0$ the first factor vanishes. Two gapless modes match the symmetry: rotations about $x$ and about $y$ tilt the director and cost no energy, while a rotation about $z$ leaves $|z\rangle$ unchanged.

For the spin response we also need the operators of the normal modes. Where $E^+$ and $E^-$ are both positive, set

$$b_{\mathbf k}=\cosh\theta_{\mathbf k}\,\alpha_{\mathbf k}-\sinh\theta_{\mathbf k}\,\alpha^\dagger_{-\mathbf k},\qquad \tanh2\theta_{\mathbf k}=\frac{B_{\mathbf k}}{A_{\mathbf k}} .$$

The coefficient of the pair terms is then proportional to $B\cosh2\theta-A\sinh2\theta=0$, and that of $\alpha^\dagger\alpha$ is $A\cosh2\theta-B\sinh2\theta=\sqrt{A^2-B^2}=\omega_{\mathbf k}$.

## 6. Where the state is stable

We have $E^+_{\mathbf k}>0$ for every $\mathbf k\ne0$, because $K_1<0$ and $\gamma_1<1$ there. The sign of $E^-_{\mathbf k}$ therefore decides. If it is positive, the mode oscillates with a real frequency and positive energy. If it is negative, $\omega^2<0$ and a small deviation grows exponentially. Stability in this letter means stability against such small deviations; a distant state of lower energy is not excluded by it.

For one shell,

$$E^-_{\mathbf k}=z\left[|K|+(|K|+2J)\gamma_{\mathbf k}\right]$$

is linear in $\gamma_{\mathbf k}$, so it is enough to test the largest and the smallest value of $\gamma_{\mathbf k}$.

**Lower limit of $J$.** At $\gamma=1$ the condition $E^-\ge0$ reads $2z(|K|+J)\ge0$, or $J\ge-|K|=K$. At $J=K$ the pair amplitude $B_{\mathbf k}$ vanishes and $\omega_{\mathbf k}=z|K|(1-\gamma_{\mathbf k})$.

**Upper limit, bipartite Bravais lattices.** If nearest neighbours lie on opposite sublattices, there is a wave vector $\mathbf Q$ with $e^{i\mathbf Q\cdot\boldsymbol\delta}=-1$ for all $\boldsymbol\delta$, and $\gamma_{\mathbf Q}=-1$. Then $E^-_{\mathbf Q}=-2zJ$, which requires $J\le0$.

**Upper limit, triangular lattice.** Choose primitive vectors $\mathbf a_1,\mathbf a_2$ at an angle of 120 degrees, so that the neighbours are $\pm\mathbf a_1,\pm\mathbf a_2,\pm(\mathbf a_1+\mathbf a_2)$. With $k_j=\mathbf k\cdot\mathbf a_j$,

$$3+6\gamma_{\mathbf k}=3+2\left[\cos k_1+\cos k_2+\cos(k_1+k_2)\right]=\left|1+e^{ik_1}+e^{-ik_2}\right|^2\ge0 .$$

Hence $\gamma_{\mathbf k}\ge-1/2$, and equality holds at $k_1=k_2=2\pi/3$. There $E^-=z(|K|/2-J)$, which requires $J\le|K|/2$.

In summary, the one-shell state is stable for

$$K<J<0\ \text{(bipartite)},\qquad K<J<\frac{|K|}2\ \text{(triangular)},$$

with a marginal mode at each end. Frustration widens the window: on the triangular lattice no wave vector can make all neighbours opposite in phase, so an antiferromagnetic $J$ is tolerated up to $|K|/2$.

## 7. What the modes do to the spins

To leading order and at $M=1$, the spin components perpendicular to the director are linear in the bosons:

$$S^x_i=i(b_{iy}-b^\dagger_{iy}),\qquad S^y_i=-i(b_{ix}-b^\dagger_{ix}).$$

The static moment is zero, but each mode is an oscillating dipole. With $S^x_{\mathbf k}=N^{-1/2}\sum_ie^{-i\mathbf k\cdot\mathbf r_i}S^x_i$ the transformation of section 5 gives

$$S^x_{\mathbf k}=i\,e^{\theta_{\mathbf k}}\left(\alpha_{\mathbf ky}-\alpha^\dagger_{-\mathbf ky}\right).$$

In the ground state of $H^{(2)}$ the equal-time correlation is therefore

$$W_{\mathbf k}=\langle S^x_{-\mathbf k}S^x_{\mathbf k}\rangle=e^{2\theta_{\mathbf k}}=\sqrt{\frac{A_{\mathbf k}+B_{\mathbf k}}{A_{\mathbf k}-B_{\mathbf k}}}=\sqrt{\frac{E^+_{\mathbf k}}{E^-_{\mathbf k}}} .$$

The $y$ component has the same weight. The component along the director, $S^z_i=-i(b^\dagger_{ix}b_{iy}-b^\dagger_{iy}b_{ix})$, is quadratic in the bosons and creates no single mode. Since $E^+$ vanishes at $\mathbf k=0$ while $E^-$ stays finite inside the stable window, the dipole weight of the gapless modes fades out as $\mathbf k\to0$.

## 8. The square lattice with second neighbours

For FeSe we adopt as a model an $S=1$ spin on each iron site of a square lattice with spacing $a$, coupled to first neighbours along the edges and to second neighbours along the diagonals. Then $z_1=z_2=4$ and, with $k_x,k_y$ in units of $1/a$,

$$\gamma_1=\frac{\cos k_x+\cos k_y}2,\qquad\gamma_2=\cos k_x\cos k_y .$$

The two factors are

$$E^+=4\left[|K_1|(1-\gamma_1)+|K_2|(1-\gamma_2)\right],$$

$$E^-=4\left[|K_1|+|K_2|+(|K_1|+2J_1)\gamma_1+(|K_2|+2J_2)\gamma_2\right].$$

As a function of $\cos k_x$ and $\cos k_y$, $E^-$ is linear in each variable when the other is fixed. Its minimum over the square $-1\le\cos k_x,\cos k_y\le1$ is thus reached at a corner. The corners are

$$E^-(0,0)=8(J_1+J_2+|K_1|+|K_2|),$$

$$E^-(\pi,\pi)=8(J_2+|K_2|-J_1),$$

$$E^-(\pi,0)=E^-(0,\pi)=4(|K_1|-2J_2).$$

The state is stable if all three are positive:

$$J_1+J_2>-(|K_1|+|K_2|),\qquad J_1<J_2+|K_2|,\qquad J_2<\frac{|K_1|}2 .$$

The second condition shows what the further neighbours achieve. With $J_2=K_2=0$ it returns the bipartite limit $J_1<0$. A second-neighbour coupling with $J_2+|K_2|>0$ admits an antiferromagnetic $J_1$, because the pattern with wave vector $(\pi,\pi)$ puts second neighbours in phase, at a cost set by $J_2+|K_2|$. The third condition limits this remedy: too large a $J_2$ destabilises the state at $(\pi,0)$.

Near $\mathbf k=0$ we have $1-\gamma_1\simeq k^2/4$ and $1-\gamma_2\simeq k^2/2$, so that $E^+\simeq(|K_1|+2|K_2|)k^2$. Restoring the spacing $a$,

$$\omega_{\mathbf k}\simeq c\,|\mathbf k|,\qquad c=a\sqrt{8(|K_1|+2|K_2|)(J_1+J_2+|K_1|+|K_2|)} .$$

## 9. Numerical illustration

Take the assumed couplings $J_1=$ 5 meV, $J_2=$ 6 meV, $K_1=$ −20 meV and $K_2=$ −5 meV. They are parameters of the model, and the numbers below belong to the model, not to measured FeSe.

First, stability. With the first-neighbour terms alone, $E^-(\pi,\pi)=-8J_1=$ −40.0 meV, and the ferroquadrupolar state would be unstable. With the second neighbours the corner values are 288 meV at $(0,0)$, 48.0 meV at $(\pi,\pi)$ and 32.0 meV at $(\pi,0)$. All are positive, so the state is stable.

Next, the mode energy at $(\pi,0)$. Here $\gamma_1=0$ and $\gamma_2=-1$, hence $E^+=4(|K_1|+2|K_2|)=$ 120 meV, and

$$\omega(\pi,0)=\sqrt{E^+E^-}$$

equals 62.0 meV. The same steps at two more points complete the table.

| $(k_x,k_y)$ | $E^+$ (meV) | $E^-$ (meV) | $\omega$ (meV) | $W$ |
|---|---|---|---|---|
| $(\pi,0)$ | 120 | 32.0 | 62.0 | 1.94 |
| $(\pi,\pi)$ | 160 | 48.0 | 87.6 | 1.83 |
| $(\pi/2,\pi/2)$ | 100 | 100 | 100 | 1.00 |

The slope at small wave vector is $c/a=$ 93.0 meV. Among the three tabulated points, $(\pi,0)$ has the lowest energy and the largest dipole weight. Both follow from its small $E^-$, the factor that would reach zero if $J_2$ rose to $|K_1|/2=$ 10.0 meV with the other couplings held fixed. In this model you would thus look for the approaching instability at $(\pi,0)$: the two modes soften there as $\sqrt{E^-}$, while their dipole weight grows as $1/\sqrt{E^-}$.